# Threading-Dislocation Density and the Inverse-Thickness Law

## The decision that depends on the law

A gallium nitride layer on a foreign substrate starts with many threading dislocations, lines that run up through the film to its surface. To lower their density at the device level, one can grow a thicker layer or improve the first few nanometres so that fewer lines start. A calculation of buffer thickness must know which measure pays. If lines disappear in pairs that meet at random, the answer depends on the ratio of the film thickness to a characteristic thickness. Well below that thickness the starting density decides the result; well above it, the starting density has almost no influence.

## Quantities and assumptions

Let $\rho(h)$ be the number of threading dislocations per unit area of the growth surface. The thickness $h$ is measured from the plane where the density is $\rho_0$. The model assumes the following.

1. Every line leans from the growth normal by the same angle $\alpha$. The azimuth of the lean is random and independent of the Burgers vector.
2. The Burgers vectors are the six a-type vectors of the basal plane, equally populated. Their sum over the film is then zero.
3. Two lines with opposite Burgers vectors annihilate when their surface exit points come within a capture radius $r$. Other pairs do not react.
4. Encounters are uncorrelated: the density of partners near a line is the average density. This is the mean-field assumption.
5. No new lines are created during growth.

## From leaning lines to a rate equation

**Growth as time.** When the film thickens by $dh$, the exit point of a leaning line moves sideways by $v\,dh$, where

$$v=\tan\alpha .$$

This "speed" is a length per length and has no unit. The part of the line already buried need not move.

**Relative drift.** Let the azimuths of two lines differ by $\phi$. Their drift vectors both have length $v$, so the relative drift $w$ obeys

$$w^2=v^2+v^2-2v^2\cos\phi=4v^2\sin^2(\phi/2).$$

Thus $w=2v\sin(\phi/2)$ for $0\le\phi\le2\pi$, where the sine is not negative. All values of $\phi$ are equally likely, and the mean is

$$\bar w=\frac{1}{2\pi}\int_0^{2\pi}2v\sin\frac{\phi}{2}\,d\phi
=\frac{v}{\pi}\left[-2\cos\frac{\phi}{2}\right]_0^{2\pi}
=\frac{4v}{\pi}.$$

**Encounters.** Seen from one exit point, a partner drifting at $w$ is captured if its track passes within $r$ on either side. The strip swept in $dh$ therefore has width $2r$ and mean area $2r\bar w\,dh$. A fraction $f$ of the lines has the opposite Burgers vector, with $f=1/6$ here. One line thus has the probability

$$f\rho\,(2r)\,\frac{4v}{\pi}\,dh$$

of meeting a suitable partner. Multiplying by $\rho$ counts each pair twice, so the number of events per area is half the product. Each event removes two lines, and the factors $1/2$ and $2$ cancel:

$$d\rho=-2\cdot\frac12\,f\,(2r)\,\frac{4v}{\pi}\,\rho^2\,dh .$$

The rate equation and its coefficient are

$$\frac{d\rho}{dh}=-K\rho^2,\qquad K=\frac{8}{\pi}\,f\,r\tan\alpha .$$

Since $\rho$ is an inverse area, $K$ is a length.

**Why $K$ stays constant.** A second-order equation gives the simple law below only if $K$ does not change as lines vanish. The mean drift seen by a line is an average over the azimuths of its partners. For a uniform distribution this average is the same whatever the line's own azimuth. All azimuths are therefore depleted at the same relative rate, and the distribution stays uniform. The six Burgers vectors also remain equally populated, because each has one opposite and all have the same loss rate. A spread of lean angles would break this argument, since faster exit points meet partners sooner.

**A check of the coefficient.** The encounter argument was tested by simulating exit points that move on straight paths and vanish on contact, without any rate equation. In a dilute population where every pair reacts ($f=1$), the formula gives $K/(r\tan\alpha)=2.55$ and the simulation 2.50. With opposite vectors alone reacting, the values are 0.424 and 0.439. The differences, relative to the formula, are about 2 and 3 percent.

## Solving for the density

Because $d(1/\rho)=-d\rho/\rho^2$, the rate equation becomes

$$d\left(\frac1\rho\right)=K\,dh .$$

Integration from the starting plane to thickness $h$ gives

$$\frac1{\rho(h)}=\frac1{\rho_0}+Kh ,$$

and inversion gives

$$\rho(h)=\frac{\rho_0}{1+K\rho_0h}.$$

If the starting plane lies at $h_0$ on another thickness scale, $h$ is replaced by $h-h_0$.

Define the characteristic thickness $h_*=1/(K\rho_0)$. Then $1/\rho=K(h_*+h)$, or

$$\rho(h)=\frac{1}{K(h+h_*)} .$$

The starting density enters only as a thickness added to $h$. A film that starts with fewer lines behaves like one that has already grown by a larger $h_*$.

**Thin film.** For $h\ll h_*$, expansion of the denominator gives $\rho\approx\rho_0(1-h/h_*)$. The density is still close to its initial value.

**Thick film.** For $h\gg h_*$, $h_*$ can be dropped beside $h$:

$$\rho(h)\to\frac{1}{Kh}.$$

This is the inverse-thickness law, and $\rho_0$ is absent from it. It is also an upper bound on the density given by the rate law, because $h_*>0$.

**How fast the memory fades.** Put $x=K\rho_0h=h/h_*$. Multiplying the solution by $Kh$ gives $\rho Kh=x/(1+x)$. The shortfall relative to $1/(Kh)$ is

$$1-\frac{x}{1+x}=\frac1{1+x}.$$

The response to a small relative change of $\rho_0$ at fixed $K$ and $h$ follows from $\ln\rho=\ln\rho_0-\ln(1+K\rho_0h)$:

$$\frac{d\ln\rho}{d\ln\rho_0}=1-\frac{K\rho_0h}{1+K\rho_0h}=\frac1{1+x}.$$

Both measures fall as $1/h$ at large thickness. They equal 10 percent at $x=9$.

## A thick gallium nitride layer

Take $\rho_0=5\times10^9\ \mathrm{cm^{-2}}$, $r=50$ nm, $\alpha=20^\circ$ and a thickness of 50 µm. These are rough values; the capture radius and the lean are effective inputs, not computed properties of GaN. With $\tan20^\circ=0.364$,

$$K=2.546\times0.1667\times50\ \mathrm{nm}\times0.364=7.72\ \mathrm{nm}.$$

Since $1\ \mathrm{cm^2}=10^{14}\ \mathrm{nm^2}$, the initial density is $5\times10^{-5}\ \mathrm{nm^{-2}}$, and

$$h_*=\frac{1}{7.72\ \mathrm{nm}\times5\times10^{-5}\ \mathrm{nm^{-2}}}=2.59\ \text{µm}.$$

At 50 µm, $x=50/2.59=19.3$, so

$$\rho=\frac{5\times10^9\ \mathrm{cm^{-2}}}{1+19.3}=2.5\times10^8\ \mathrm{cm^{-2}}.$$

The table gives densities in units of $10^9\ \mathrm{cm^{-2}}$ for three initial densities, with $K$ held fixed.

| $h$ (µm) | $\rho_0=1$ | $\rho_0=5$ | $\rho_0=10$ | $1/(Kh)$ |
|---|---|---|---|---|
| 1 | 0.93 | 3.61 | 5.64 | 12.95 |
| 5 | 0.72 | 1.71 | 2.06 | 2.59 |
| 20 | 0.39 | 0.57 | 0.61 | 0.65 |
| 50 | 0.21 | 0.25 | 0.25 | 0.26 |

The rate law omits lines that start within $r$ of a partner and vanish at once. For randomly placed lines, simulated densities at 1 µm are about 4 and 7 percent below the table for $\rho_0=5$ and 10.

At 5 µm the starting density still matters: a tenfold range of $\rho_0$ leaves nearly a threefold range of $\rho$. At 50 µm the same range has shrunk to about 1.2.

For a target density $\rho_t<\rho_0$, the required thickness is

$$h=\frac1K\left(\frac1{\rho_t}-\frac1{\rho_0}\right).$$

A target of $5\times10^8\ \mathrm{cm^{-2}}$ is one tenth of $\rho_0$, so it needs $x=9$, or 23.3 µm. Doubling the initial density halves $h_*$, and the film must make up the difference, $h_*/2=1.3$ µm. In the rate law at fixed $K$, this extra thickness is the same for every target below the original $\rho_0$. Repeated simulations of wide films give about 1.5 µm, with a scatter near 0.1 µm, for a target of $10^9\ \mathrm{cm^{-2}}$, which suggests that the rate-law value is only approximate. For $3\times10^8\ \mathrm{cm^{-2}}$ they give about 2 µm, but with a run-to-run scatter above 1 µm, too large to test whether the value is constant. Such an extra thickness is a large cost in a film of a few micrometres and a small one in a film of 50 µm.

## When encounters are correlated

The mean-field step replaces the local supply of partners by its average. Even if opposite vectors balance over the whole film, a finite region has a random excess of one kind. During growth, exit points mix over a distance of order $vh$, hence over an area of order $(vh)^2$. That area initially held about $\rho_0(vh)^2$ lines, with a random excess of order $\sqrt{\rho_0}\,vh$. Divided by the area, the excess is a density of order $\sqrt{\rho_0}/(vh)$. Its ratio to $1/(Kh)$ is

$$\frac{K\sqrt{\rho_0}}{v}=\frac8\pi f\,r\sqrt{\rho_0}.$$

This is a scaling estimate with unknown numerical factors. It suggests that independence of $\rho_0$ is a leading-order statement for small $r\sqrt{\rho_0}$, since the excess falls with the same power of $h$ as the main term.

In the example $r\sqrt{\rho_0}=0.35$, which is not very small, and the estimated ratio is $0.424\times0.354=0.15$. The simulation with these parameters nevertheless gives $2.47\times10^8\ \mathrm{cm^{-2}}$ at 50 µm, within 1 percent of the rate law. With $\rho_0$ doubled it gives $2.63\times10^8\ \mathrm{cm^{-2}}$, a rise of 6 percent where the rate law predicts 2.5 percent. Each value comes from one run. Repeated runs with a similar number of surviving lines scatter by 2 to 3 percent in each density and by about 5 percentage points in the rise, whose mean is near 4 percent, so the excess rise cannot be assigned to correlations. The simulated area is also a repeating square about 20 µm on a side with balanced Burgers vectors, while exit points drift 18 µm by the end. Such a square suppresses the random excess on the largest scales, so the close agreement does not test the estimate.

## When lean and Burgers vector are linked

Suppose that the Burgers vector fixes the azimuth, and that opposite vectors lean in opposite directions. Reacting partners then approach head-on with relative drift $2v$. The mean-field coefficient becomes $f(2r)(2v)=4frv$, which is larger than $K$ by the factor $\pi/2$. The rate law would predict $1.6\times10^8\ \mathrm{cm^{-2}}$ at 50 µm.

The simulation gives $4.7\times10^8\ \mathrm{cm^{-2}}$, about three times as much. Between 12.5 and 50 µm the density falls on average as $h^{-0.46}$, against $h^{-0.90}$ for random azimuths. The latter is what the full rate law gives over this range, where $h_*$ is not yet negligible. The locked values carry an error from the repeating square, here 22 µm on a side. One of the three opposite pairs drifts parallel to a side, and by a thickness of about 30 µm its lines have passed every partner in their lane. This pair then stops reacting, so the simulated density is too high and the decay too slow. In a cell long enough to avoid the repetition, the density at 50 µm is about $4\times10^8\ \mathrm{cm^{-2}}$ and the average decay over the same range is roughly $h^{-0.55}$.

A scaling argument accounts for the slow decay. Partners now move along parallel lanes of width about $r$, so a line samples an area of order $rvh$ instead of $(vh)^2$. The random excess in that area is of order $\sqrt{\rho_0rvh}$, and the density left over is of order

$$\frac{\sqrt{\rho_0rvh}}{rvh}=\sqrt{\frac{\rho_0}{rvh}} .$$

This estimate falls as $h^{-1/2}$ and retains $\rho_0$. It treats the lanes as separate, although lines in neighbouring lanes can also react, so the exponent and the dependence on $\rho_0$ are approximate. In long cells, doubling $\rho_0$ raises the density at 50 µm by a factor of about 1.3, against $\sqrt2$ from the estimate and 1.025 from the rate law for random azimuths. Pairwise annihilation alone therefore does not guarantee the inverse-thickness law; the partners must also be mixed.

## When some lines cannot find partners

**Unequal Burgers populations.** Let $n_+$ and $n_-$ be the densities of two opposite vectors, with $n_+>n_-$. Each line of one kind meets the other at the rate $\kappa n_\mp$, where $\kappa=2r(4v/\pi)=K/f$. Hence

$$\frac{dn_+}{dh}=\frac{dn_-}{dh}=-\kappa n_+n_- .$$

As long as only opposite vectors react, the difference $D=n_+-n_-$ is constant. Dividing each equation by its own density and subtracting gives

$$\frac{d}{dh}\ln\frac{n_-}{n_+}=-\kappa n_++\kappa n_-=-\kappa D .$$

The minority therefore dies out exponentially relative to the majority, and $D$ remains. Let each of the three opposite pairs have populations $(\rho_0/6)(1\pm\varepsilon)$. Then $D=\varepsilon\rho_0/3$, and the total residue is $3D=\varepsilon\rho_0$. For $\varepsilon=0.02$ this is $1\times10^8\ \mathrm{cm^{-2}}$. At 50 µm the density is $2.6\times10^8\ \mathrm{cm^{-2}}$, only about 5 percent above the balanced case. The residue equals $1/(Kh)$ at $h=h_*/\varepsilon\approx130$ µm, so it governs much thicker films.

**Vertical lines.** Let $m$ be the density of leaning lines and $i$ that of vertical ones, with equally populated Burgers vectors in both groups. Vertical exit points do not drift, so they never meet one another. A leaning and a vertical line have relative drift $v$, which gives the coefficient $k=2frv$. Then

$$\frac{dm}{dh}=-Km^2-kmi,\qquad \frac{di}{dh}=-kmi .$$

With $a=K/k=4/\pi$, division of the first equation by the second gives

$$\frac{dm}{di}=a\,\frac mi+1 .$$

Set $u=m/i$, so that $dm/di=u+i\,du/di$. It follows that

$$i\frac{du}{di}=(a-1)u+1 .$$

Separating variables and integrating from the initial values $u_0,i_0$,

$$\ln\frac{i}{i_0}=\frac1{a-1}\ln\frac{1+(a-1)u}{1+(a-1)u_0}.$$

The leaning lines eventually vanish, so $u\to0$, and the surviving fraction of vertical lines is

$$\frac{i_\infty}{i_0}=\left[1+(a-1)u_0\right]^{-1/(a-1)} .$$

If half of the lines are vertical, $u_0=1$ and the fraction is 0.413. The residue is $0.413\times2.5\times10^9=1.0\times10^9\ \mathrm{cm^{-2}}$. At 50 µm the density is $1.07\times10^9\ \mathrm{cm^{-2}}$, more than four times the result for leaning lines alone. As long as only opposite vectors react, further growth then brings little.

## Fusion reactions

Two a-type vectors at $120^\circ$ add up to a third a-type vector. Line energy is roughly proportional to the square of the Burgers vector, so this fusion lowers it from two units to one. One third of the partners qualify. Each event removes one line instead of two, so fusion adds $\tfrac12\times\tfrac13=\tfrac16$ to $f$. With the same capture radius and a fresh random azimuth for the product, $K$ doubles. For equal Burgers populations, the density at 50 µm falls to $1.3\times10^8\ \mathrm{cm^{-2}}$, while the power law is unchanged. For unequal populations, fusion also changes the residue found above. If the three majority vectors lie $120^\circ$ apart, they sum to zero and no residue remains; if they are neighbours $60^\circ$ apart, about two thirds of it remains. A dilute simulation with fusion gives $K/(r\tan\alpha)=0.83$, against 0.849 from this count.

Fusion also changes the two cases with slow or incomplete decay. If half of the lines are vertical and every fusion product leans, a simulation gives about $2.3\times10^8\ \mathrm{cm^{-2}}$ at 50 µm, and the density is still falling at 100 µm. The residue is reduced but not removed: the mean-field equations for this case level off near $5\times10^7\ \mathrm{cm^{-2}}$. If the Burgers vector fixes the azimuth of every line, including the products, the simulated density at 50 µm is roughly $1\times10^8\ \mathrm{cm^{-2}}$. Its average decay from 12.5 to 50 µm is then roughly $h^{-0.9}$ to $h^{-1}$, so the slow decay of the locked case largely disappears over this range.

## The model beside real layers

Initial densities of roughly $10^9$ to $10^{10}\ \mathrm{cm^{-2}}$ are typical of GaN on foreign substrates. A 50 µm layer belongs to thick templates; buffers for power and radio-frequency transistors are usually a few micrometres thick, where the table shows that $\rho_0$ still counts. The 20° lean is large for relaxed GaN, in which many lines run close to the growth axis. With 5° for all lines, $K$ falls to 1.9 nm and the density at 50 µm rises to $8.9\times10^8\ \mathrm{cm^{-2}}$. Real layers do not share one common lean, and they also contain lines whose Burgers vector has a component along the c axis, which the model leaves out. Making half of the lines vertical raises the density at 50 µm by a factor of about four without fusion, but by only about two with it. In compressively strained AlGaN a-type lines can lean more than in relaxed GaN, but the direction of the lean is tied to the Burgers vector, so the formula for random azimuths does not apply directly. Whether the decay is then slow depends on how readily lines fuse. The value of $K$ should therefore be fitted to densities measured at several thicknesses in the same growth process. A straight line of $1/\rho$ against $h$ is consistent with the rate law over that range but does not prove its assumptions. In the locked case without fusion, the average slope from 30 to 50 µm is about 40 percent below that from 5 to 20 µm, a bend that a few scattered measurements could miss. A levelling of $1/\rho$ can come from lines without partners or from new lines created during growth. The numerical output below lists the values for the main cases.

## Values computed for the example and the checks

```
INPUTS (rough typical values, thick GaN layer)
initial density: 5e+09 cm^-2
capture radius: 50 nm
lean angle: 20 degrees
added thickness: 50 um
COEFFICIENT
tan(lean): 0.364
mean relative drift / tan(lean): 1.273
fraction of opposite partners: 0.1667
fraction of fusing partners: 0.3333
K: 7.724 nm
K/(r tan), all pairs react, formula: 2.546
K/(r tan), all pairs react, simulated: 2.5
K/(r tan), opposite only, formula: 0.4244
K/(r tan), opposite only, simulated: 0.439
K/(r tan), with fusion, formula: 0.8488
K/(r tan), with fusion, simulated: 0.83
THICKNESS LAW
characteristic thickness 1/(K rho0): 2.589 um
thickness for 10 percent closeness: 23.3 um
K rho0 h at full thickness: 19.31
sensitivity d ln rho/d ln rho0: 0.04924
density in cm^-2 for rho0 = 1e9, 5e9, 1e10 cm^-2; then 1/(K h)
h = 1 um: 9.283e+08, 3.607e+09, 5.642e+09, 1.295e+10
h = 5 um: 7.214e+08, 1.706e+09, 2.057e+09, 2.589e+09
h = 20 um: 3.930e+08, 5.732e+08, 6.080e+08, 6.474e+08
h = 50 um: 2.057e+08, 2.462e+08, 2.524e+08, 2.589e+08
NEGLECTED EFFECTS at full thickness
r sqrt(rho0): 0.354
simulated density: 2.47e+08 cm^-2
simulated / rate law: 1
simulated density, doubled rho0: 2.63e+08 cm^-2
density with fusion: 1.26e+08 cm^-2
K at 5 degrees lean: 1.86 nm
density at 5 degrees lean: 8.86e+08 cm^-2
Burgers imbalance: 2 percent
density with imbalance: 2.6e+08 cm^-2
final residue with imbalance: 1e+08 cm^-2
density, half vertical: 1.07e+09 cm^-2
final residue, half vertical: 1.03e+09 cm^-2
surviving fraction of vertical lines: 0.413
density, locked azimuths, simulated: 4.66e+08 cm^-2
density, locked azimuths, rate law: 1.6e+08 cm^-2
decay exponent 12.5 to 50 um, random azimuths: 0.9
decay exponent 12.5 to 50 um, locked: 0.46
```
